# Two derivations of the thick-restart Lanczos relation, tested on Li$_2$: verification in Python

```python
# Thick-restart Lanczos (Wu and Simon). A real symmetric, A Q = Q T + beta q e_m^T.
# Ritz pairs T y_i = theta_i y_i, u_i = Q y_i, s_i = beta*(y_i)_m. Under test:
#  A u_i = theta_i u_i + s_i q; the projection on [u_1..u_k, q] is the arrowhead
#  [[diag(theta), s],[s^T, alpha]]; afterwards the three-term recurrence holds;
#  the new space is the Krylov space of psi(A) q_1, psi = prod_discarded (x - theta_j);
#  in floating point omega_j = u_1^T q_j grows by its own three-term recurrence.
# Example: Li2, cc-pVTZ, frozen-core valence full CI, singlet Ag block, A = H - E_RHF.
# m = basis size, k = kept Ritz vectors, lam = eigenvalues of A. Energies in hartree.
import numpy as np
import mpmath as mp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo, ci, symm

scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
R, m, k, nev, tol = 5.05, 20, 6, 3, 1e-9
fmt = lambda x, f='%.6f': ' '.join(f % float(t) for t in x)

mol = gto.M(atom=f'Li 0 0 0; Li 0 0 {R}', unit='Bohr', basis='cc-pvtz',
            symmetry='D2h', verbose=0)
mf = scf.RHF(mol)
mf.chkfile = None
mf.conv_tol = 1e-12
eri_ao = mol.intor('int2e', aosym='s8')
mf._eri = eri_ao
mf.kernel()
C = np.array(mf.mo_coeff)
C = C * np.sign(np.sqrt(np.arange(1.0, len(C) + 1)) @ C)   # fixed orbital phases
irr = list(symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb, C))[2:]
dm = 2 * C[:, :2] @ C[:, :2].T
vj, vk = mf.get_jk(mol, dm)
hc, Ca = mf.get_hcore(), np.ascontiguousarray(C[:, 2:])
e_core = mol.energy_nuc() + np.sum(dm * (hc + 0.5 * (vj - 0.5 * vk)))
h = Ca.T @ (hc + vj - 0.5 * vk) @ Ca
eri = ao2mo.incore.full(eri_ao, Ca)
na = Ca.shape[1]
pairs = np.array([(p, r) for p in range(na) for r in range(p, na) if irr[p] == irr[r]])
tri = lambda a, b: np.maximum(a, b) * (np.maximum(a, b) + 1) // 2 + np.minimum(a, b)
det = lambda p, q, r, s: h[p, r] * (q == s) + (p == r) * h[q, s] + eri[tri(p, r), tri(q, s)]
P, S = pairs[:, 0], pairs[:, 1]
N = 1 / np.sqrt(2.0 * (1 + (P == S)))
n = len(pairs)
A = 2 * np.outer(N, N) * (det(P[:, None], S[:, None], P[None], S[None])
                          + det(P[:, None], S[:, None], S[None], P[None]))
A = 0.5 * (A + A.T) + (e_core - mf.e_tot) * np.eye(n)
lam, X = eigh(A)
cisd = ci.CISD(mf, frozen=2)
cisd.conv_tol = 1e-11
cisd.kernel()
assert abs(A[0, 0]) < 1e-9 and abs(lam[0] - cisd.e_corr) < 1e-7
print(f'R = {R} bohr, n = {n}, m = {m}, k = {k}, tol = {tol:.0e} hartree')
print(f'E_RHF = {mf.e_tot:.8f} hartree; CISD correlation = {cisd.e_corr:.8f} hartree')
print('dense lam_1..7 (hartree):', fmt(lam[:7]))
print(f'dense lam_max = {lam[-1]:.6f} hartree')


def cycle(apply, U, th, s, q, M, reorth, sqrt=np.sqrt):
    """Extend [U, q] to M+1 vectors; T is filled from the recurrence coefficients only."""
    kk = len(th)
    V, T = np.zeros((len(q), M + 1), dtype=q.dtype), np.zeros((M, M), dtype=q.dtype)
    V[:, kk] = q
    for i in range(kk):
        V[:, i], T[i, i], T[i, kk], T[kk, i] = U[:, i], th[i], s[i], s[i]
    beta = 0
    for j in range(kk, M):
        w = apply(V[:, j])
        if j > kk:
            w = w - V[:, j - 1] * beta
        elif kk > 0:
            w = w - U @ s
        T[j, j] = V[:, j] @ w
        w = w - V[:, j] * T[j, j]
        for _ in range(2 if reorth else 0):
            w = w - V[:, :j + 1] @ (V[:, :j + 1].T @ w)
        beta = sqrt(w @ w)
        V[:, j + 1] = w / beta
        if j + 1 < M:
            T[j, j + 1] = T[j + 1, j] = beta
    return V, T, beta


def gram_schmidt_extend(B, M):
    """Basis from the definition: orthogonalize A*(last vector) against everything."""
    while B.shape[1] < M:
        w = A @ B[:, -1]
        for _ in range(2):
            w = w - B @ (B.T @ w)
        B = np.column_stack([B, w / np.linalg.norm(w)])
    return B


Ax = lambda v: A @ v
q1 = 1 / (np.diag(A) + 0.1)
q1 /= np.linalg.norm(q1)
V, T, beta = cycle(Ax, None, [], [], q1, m, True)
th_all, Y = eigh(T)
s_all, U_all, q = beta * Y[-1], V[:, :m] @ Y, V[:, m].copy()
th, s, U = th_all[:k], s_all[:k], U_all[:, :k]
res = A @ U - U * th
assert np.abs(res - np.outer(q, s)).max() < 1e-12
sv = np.linalg.svd(res, compute_uv=False)
assert sv[1] < 1e-12 and abs(sv[0] - np.linalg.norm(s)) < 1e-12
assert abs(np.linalg.norm(A @ U_all - U_all * th_all) - beta) < 1e-12
assert all(np.abs(lam - t).min() <= abs(x) for t, x in zip(th, s))
print(f'cycle 1: beta_m = {beta:.6f} hartree')
print('theta_1..k (hartree):', fmt(th))
print('(y_i)_m:', fmt(Y[-1, :k], '%.4e'))
print('s_1..k (hartree):', fmt(s, '%.4e'))
print(f'residual block singular values 1, 2: {sv[0]:.6f} {sv[1]:.1e} hartree')

B = gram_schmidt_extend(np.column_stack([U, q]), m)
H = B.T @ A @ B
V2, T2, _ = cycle(Ax, U, th, s, q, m, True)
assert np.abs(H[:k, :k] - np.diag(th)).max() < 1e-12 and np.abs(H[:k, k] - s).max() < 1e-12
assert np.abs(H[:k, k + 1:]).max() < 1e-12 and np.abs(H - T2).max() < 1e-9
print(f'max |u_i^T A q_j|, j >= k+2, Ritz vectors: {np.abs(H[:k, k+1:]).max():.1e} hartree')
Z = np.linalg.qr(np.random.default_rng(1).standard_normal((m, k)))[0]
W = V[:, :m] @ Z
svW = np.linalg.svd(A @ W - W @ (W.T @ A @ W), compute_uv=False)
BW = gram_schmidt_extend(np.column_stack([W, q]), m)
badW = np.abs((BW.T @ A @ BW)[:k, k + 1:]).max()
assert svW[1] > 1e-2 and badW > 1e-3
print(f'non-Ritz vectors: singular value 2 = {svW[1]:.4f}, same block = {badW:.4f} hartree')

VL, TL, _ = cycle(Ax, None, [], [], q1, 2 * m - k, True)
a_hat, b_hat, b_next = T2[k, k], T2[k, k + 1], TL[m, m + 1]
disc = s_all[k:] @ s_all[k:]
assert abs(a_hat - TL[m, m]) < 1e-11 and abs(b_hat**2 - b_next**2 - disc) < 1e-11
assert np.abs(b_hat * V2[:, k + 1] - b_next * VL[:, m + 1] - U_all[:, k:] @ s_all[k:]).max() < 1e-11
print(f'alpha_hat_k+1 = {a_hat:.6f}, beta_hat_k+1 = {b_hat:.6f}, beta_m+1 = {b_next:.6f} hartree')
print(f'sum s^2 kept = {s @ s:.6e}, discarded = {disc:.6f} hartree^2')
print('alpha_hat_k+2..k+4 (hartree):', fmt(np.diag(T2)[k + 1:k + 4]))
print('beta_hat_k+2..k+4 (hartree):', fmt(np.diag(T2, 1)[k + 1:k + 4]))
mu = brentq(lambda x: a_hat - x - np.sum(s**2 / (th - x)), th[0] - 10, th[0] - 0.01 * s[0]**2,
            xtol=1e-15)
assert abs(mu - eigh(H[:k + 1, :k + 1])[0][0]) < 1e-12 and mu < th[0]
print(f'lowest secular root = {mu:.10f}, theta_1 - root = {th[0] - mu:.3e} hartree')
th2, thL = eigh(T2)[0][:k], eigh(TL)[0][:k]
assert np.all(lam[:k] <= thL + 1e-11) and np.all(thL <= th2 + 1e-11) and np.all(th2 <= th + 1e-11)
print('cycle 2 Ritz values (hartree):', fmt(th2))
print(f'unrestarted, {2*m-k} steps (hartree):', fmt(thL))

# 100-digit arithmetic in the eigenbasis of A, no reorthogonalization at all
mp.mp.dps = 100
obj = lambda x: np.array([mp.mpf(float(t)) for t in x], dtype=object)
big = lambda x: max(abs(t) for t in np.ravel(x))
unit = lambda v: v / mp.sqrt(v @ v)
L, g = obj(lam), unit(obj(X.T @ q1))
Lx = lambda v: L * v
Vm, Tm, bm = cycle(Lx, None, [], [], g, m, False, mp.sqrt)
E, Ym = mp.eigsy(mp.matrix(Tm.tolist()))
order = sorted(range(m), key=lambda i: E[i])
tm = np.array([E[i] for i in order], dtype=object)
Ym = np.array([[Ym[r, i] for i in order] for r in range(m)], dtype=object)
assert big(tm[:k] - obj(th)) < 1e-8
bprod = mp.fprod(Tm[j, j + 1] for j in range(m - 1))
for i in range(m):
    lhs = Ym[0, i] * Ym[-1, i] * mp.fprod(tm[i] - tm[j] for j in range(m) if j != i)
    assert abs(lhs / bprod - 1) < 1e-40
Um, sm = Vm[:, :m] @ Ym[:, :k], Ym[-1, :k] * bm
Vr, Tr, _ = cycle(Lx, Um, tm[:k], sm, Vm[:, m].copy(), m, False, mp.sqrt)
orth = big(Vr.T @ Vr - np.eye(m + 1, dtype=int).astype(object))
v = g
for t in tm[k:]:
    v = L * v - v * t
v = unit(v)
c = unit(np.array([1 / (sm[i] * mp.fprod(tm[i] - tm[j] for j in range(k) if j != i))
                   for i in range(k)], dtype=object))
vc = Um @ c
filt = min(big(v - vc), big(v + vc))
Vp, Tp, _ = cycle(Lx, None, [], [], v, m, False, mp.sqrt)
same = max(min(big(Vp[:, j] - Vr[:, j]), big(Vp[:, j] + Vr[:, j])) for j in range(k, m + 1))
span = big(Um - Vp[:, :k] @ (Vp[:, :k].T @ Um))
assert max(orth, filt, same, span) < 1e-40 and big(Tp[k:, k:] - Tr[k:, k:]) < 1e-40
assert abs(Tp[k - 1, k] - mp.sqrt(sm @ sm)) < 1e-40
print('100 digits: orthogonality, filter, vectors, span errors:',
      fmt([orth, filt, same, span], '%.0e'))
print('|c_i| normalized:', fmt([abs(t) for t in c], '%.4e'))
print(f'beta_k from filtered start = {float(Tp[k-1, k]):.6f}, |s| = {np.linalg.norm(s):.6f} hartree')

# repeated restarts to convergence
cycles, products, dev = 1, m, 0.0
while np.abs(s[:nev]).max() >= tol:
    assert cycles < 2000
    V, T, beta = cycle(Ax, U, th, s, q, m, True)
    dev = max(dev, np.abs(V[:, :m].T @ A @ V[:, :m] - T).max())
    w_, Y = eigh(T)
    assert np.all(w_[:k] <= th + 1e-12)
    th, s, U, q = w_[:k], beta * Y[-1, :k], V[:, :m] @ Y[:, :k], V[:, m].copy()
    cycles, products = cycles + 1, products + m - k
    assert np.abs(A @ U - U * th - np.outer(q, s)).max() < 1e-11
    if cycles in (2, 4, 6, 8):
        print(f'cycle {cycles}: |s_1..3| (hartree):', fmt(np.abs(s[:nev]), '%.2e'))
assert dev < 1e-11 and np.abs(th[:nev] - lam[:nev]).max() < 1e-11
_, TF, _ = cycle(Ax, None, [], [], q1, n - 1, True)
d0, d1 = np.diag(TF), np.diag(TF, 1)
plain = next(j for j in range(nev, n - 1) if np.abs(d1[j - 1] * eigh_tridiagonal(
    d0[:j], d1[:j - 1], select='i', select_range=(0, nev - 1))[1][-1]).max() < tol)
print(f'converged: {cycles} cycles, {products} products, {m+1} vectors stored')
print(f'unrestarted: {plain} products, {plain+1} vectors stored')
print('final theta_1..3 (hartree):', fmt(th[:nev], '%.10f'))
print('final |s_1..k| (hartree):', fmt(np.abs(s), '%.1e'))
print(f'max |Q^T A Q - T| over cycles = {dev:.1e} hartree')
print(f'max |theta - lam|, 3 states = {np.abs(th[:nev] - lam[:nev]).max():.1e} hartree')
print(f'ground-state total energy = {mf.e_tot + th[0]:.8f} hartree')
print('excitation energies (hartree):', fmt(th[1:nev] - th[0]),
      '; (eV):', fmt((th[1:nev] - th[0]) * EV, '%.4f'))

# bare recurrence in double precision from the converged restart
M = k + 500
Vn, Tn, _ = cycle(Ax, U, th, s, q, M, False)
om, ov = U[:, 0] @ Vn, q @ Vn
assert np.abs(om[k + 2:]).max() > 1e-2
j0 = k + 2 + int(np.argmax(np.abs(om[k + 2:]) > 1e-8))
j1 = k + 2 + int(np.argmax(np.abs(om[k + 2:]) > 1e-2))
assert j0 < j1 < M - 1
prev, cur = om[j0 - 1], om[j0]
for j in range(j0, j1):
    prev, cur = cur, ((th[0] - Tn[j, j]) * cur - Tn[j - 1, j] * prev + s[0] * ov[j]) / Tn[j, j + 1]
assert abs(cur / om[j1] - 1) < 1e-3
copies = int(np.sum(np.abs(eigh(Tn)[0] - lam[0]) < 1e-6))
steps_ro = min(j1 - k, 150)
Vo, To, _ = cycle(Ax, U, th, s, q, k + steps_ro, True)
om_ro = np.abs(U[:, 0] @ Vo[:, k:]).max()
copies_ro = int(np.sum(np.abs(eigh(To)[0] - lam[0]) < 1e-6))
assert copies >= 2 and copies_ro == 1 and om_ro < 1e-12
print(f'no reorth: max |omega| in first {m-k} steps = {np.abs(om[k:m+1]).max():.1e}')
print(f'|omega| > 1e-8 after {j0-k} steps, > 1e-2 after {j1-k} steps')
print(f'omega measured {om[j1]:.6e}, from recurrence {cur:.6e}')
print(f'mean growth factor per step = {abs(om[j1] / om[j0])**(1 / (j1 - j0)):.4f}')
print(f'copies of lam_1 after {M-k} steps, no reorth: {copies}')
print(f'with reorth, {steps_ro} steps: max |omega| = {om_ro:.1e}, copies: {copies_ro}')
print('every check passed')
```

Running it gives:

```
R = 5.05 bohr, n = 280, m = 20, k = 6, tol = 1e-09 hartree
E_RHF = -14.87133458 hartree; CISD correlation = -0.03182627 hartree
dense lam_1..7 (hartree): -0.031826 0.068545 0.117814 0.119715 0.141463 0.156437 0.163405
dense lam_max = 6.628911 hartree
cycle 1: beta_m = 1.058670 hartree
theta_1..k (hartree): -0.031794 0.077854 0.160000 0.337396 0.508418 0.697126
(y_i)_m: 4.6054e-03 -6.2944e-02 -9.2280e-02 1.2279e-01 -1.9089e-01 1.8716e-01
s_1..k (hartree): 4.8755e-03 -6.6637e-02 -9.7694e-02 1.3000e-01 -2.0209e-01 1.9814e-01
residual block singular values 1, 2: 0.333179 4.9e-15 hartree
max |u_i^T A q_j|, j >= k+2, Ritz vectors: 1.4e-15 hartree
non-Ritz vectors: singular value 2 = 1.9755, same block = 0.9588 hartree
alpha_hat_k+1 = 1.846676, beta_hat_k+1 = 1.220511, beta_m+1 = 0.692730 hartree
sum s^2 kept = 1.110082e-01, discarded = 1.009773 hartree^2
alpha_hat_k+2..k+4 (hartree): 2.207839 1.944552 2.208904
beta_hat_k+2..k+4 (hartree): 0.840619 0.983022 0.941764
lowest secular root = -0.0318091716, theta_1 - root = 1.474e-05 hartree
cycle 2 Ritz values (hartree): -0.031826 0.068576 0.131400 0.152722 0.251671 0.334459
unrestarted, 34 steps (hartree): -0.031826 0.068562 0.127766 0.146963 0.240662 0.315320
100 digits: orthogonality, filter, vectors, span errors: 8e-98 2e-100 5e-83 5e-93
|c_i| normalized: 9.0288e-01 3.2401e-01 2.6338e-01 9.8998e-02 2.5462e-02 4.1268e-03
beta_k from filtered start = 0.333179, |s| = 0.333179 hartree
cycle 2: |s_1..3| (hartree): 3.93e-05 4.87e-03 6.59e-02
cycle 4: |s_1..3| (hartree): 1.33e-09 1.03e-05 6.50e-03
cycle 6: |s_1..3| (hartree): 2.96e-14 9.42e-09 9.59e-04
cycle 8: |s_1..3| (hartree): 0.00e+00 5.08e-12 5.75e-06
converged: 11 cycles, 160 products, 21 vectors stored
unrestarted: 97 products, 98 vectors stored
final theta_1..3 (hartree): -0.0318262664 0.0685449598 0.1178136186
final |s_1..k| (hartree): 0.0e+00 2.9e-17 9.7e-10 8.9e-10 2.9e-08 5.7e-05
max |Q^T A Q - T| over cycles = 3.8e-15 hartree
max |theta - lam|, 3 states = 1.8e-16 hartree
ground-state total energy = -14.90316084 hartree
excitation energies (hartree): 0.100371 0.149640 ; (eV): 2.7312 4.0719
no reorth: max |omega| in first 14 steps = 2.1e-14
|omega| > 1e-8 after 36 steps, > 1e-2 after 60 steps
omega measured -1.775476e-02, from recurrence -1.775477e-02
mean growth factor per step = 1.7836
copies of lam_1 after 500 steps, no reorth: 8
with reorth, 60 steps: max |omega| = 3.2e-17, copies: 1
every check passed
```
